# Energy-resolved interface traps from charge pumping at fixed rise time

## Problem

An n-channel silicon transistor has source, drain and substrate at one potential. Its gate, measured from flat band, is driven by a trapezoidal pulse between $V_H=1.6$ V and $V_L=-0.6$ V, so the swing is $\Delta V=2.2$ V. The frequency $f=10$ kHz, the rise time $t_r=1\ \mu$s and the high time $30\ \mu$s are fixed. Only the fall time $t_f$ varies, and the low time takes up the change.

Interface traps of density $D(E)$, per area and per eV, exchange carriers with both bands. The occupancy $F$ of a trap at energy $E$ obeys

$$\dot F=c_n n(1-F)-e_nF-c_p pF+e_p(1-F).$$

Here $n,p$ are volume densities at the silicon surface, $c_n=c_p=10^{-8}$ cm³/s are capture coefficients independent of energy, and $e_n,e_p$ are emission rates. Degeneracy factors are one. The carriers follow the gate instantly, with Boltzmann statistics and a common Fermi level. Energies are in eV, and the same number $kT$ in volts stands for $kT/q$.

The gate area is $A=10^{-6}$ cm² and $T=300$ K, so $kT=25.85$ meV. The gap is 1.12 eV, $N_C=2.8\times10^{19}$ and $N_V=2.65\times10^{19}$ cm⁻³, and the acceptor doping is $N_A=10^{17}$ cm⁻³. The gate insulator is 4 nm of HfO2 on 1.5 nm of SiO2, with relative permittivities 20 and 3.9; silicon has 11.7.

(a) Show how the pumped current depends on the two ramps.
(b) Find the effective time for electron emission and its dependence on $t_f$.
(c) Express $D$ through $\partial I/\partial\ln t_f$, and find the energy assignment and leading blur.
(d) Find what happens if $t_r$ is varied together with $t_f$.
(e) Generate currents for a known density, recover it, and assess noise and neglected effects.

## Solution

### (a) The two ramps contribute separately

In equilibrium $F=[1+e^{(E-E_F)/kT}]^{-1}$ and $n=N_Ce^{-(E_C-E_F)/kT}$. Capture and emission must balance for each band separately, so $c_nn(1-F)=e_nF$. Since $(1-F)/F=e^{(E-E_F)/kT}$,

$$e_n=c_nN_Ce^{-(E_C-E)/kT},\qquad e_p=c_pN_Ve^{-(E-E_V)/kT}.$$

Let $R(E)$ be the net number of holes captured by one trap per cycle. Then

$$I=qAf\int D(E)R(E)\,dE .$$

Both plateaus are long enough to bring every trap to equilibrium. Each ramp therefore starts from an occupancy that does not remember the preceding ramp, and equilibrium itself gives no net current. Counting holes captured during the fall and the following low plateau as $H$, and holes emitted during the rise and the following high plateau as $P$, gives

$$R(E)=H(E;t_f)-P(E;t_r).$$

At fixed $t_r$ and $f$, differentiation with respect to $\ln t_f$ removes $P$.

### (b) The emission window

Consider a trap in the upper half of the gap, where $e_p$ is negligible. It is full at the start of the fall. Let $T_1$ be the last time at which an electron arrives to fill it if empty, and $T_2$ the first time at which a hole arrives. These arrivals are independent random events with rates $c_nn$ and $c_pp$, and in this device the two groups are well separated in time. An electron emitted before $T_1$ is replaced. The trap captures a hole if its electron survives from $T_1$ to $T_2$, so $H=\langle e^{-e_n(T_2-T_1)}\rangle$.

The mean duration is found by integrating the probability that time $t$ lies between the two events:

$$t_{em}=\int dt\,\exp\left[-\int_t^{t_f}c_nn\,dt'-\int_0^t c_pp\,dt'\right].$$

If the spread of the duration is small, $H\simeq e^{-e_nt_{em}}$.

To locate the ends, write $\psi$ for the surface potential and $\psi'=d\psi/dV$. During the fall, $|d\psi/dt|=\psi'\Delta V/t_f$. Since $n\propto e^{\psi/kT}$ and $p\propto e^{-\psi/kT}$, both change by a factor $e$ in the time

$$\theta=\frac{kT\,t_f}{\Delta V\,\psi'} .$$

For exponential decay of $n$, the remaining integral is $Y(t)=c_nn(t)\theta$. The probability that no electron arrives after $t$ is $e^{-Y(t)}$. Thus $Y(T_1)$ is an exponential random variable of mean one, whose logarithm has mean $-\gamma$ and variance $\pi^2/6$, with $\gamma=0.5772$. Because $\ln Y$ is linear in time, the mean of $T_1$ lies where $Y=e^{-\gamma}$. The same argument applies to the growing hole density. The window is bounded by gate voltages $V_1$ and $V_2$ satisfying

$$c_nn(V_1)\theta(V_1)=e^{-\gamma},\qquad c_pp(V_2)\theta(V_2)=e^{-\gamma},$$

$$t_{em}\simeq t_f\frac{V_1-V_2}{\Delta V}.$$

The ends move when the ramp is slowed. Taking logarithms of the two conditions and neglecting the slow change of $\psi'$ gives

$$\frac{\psi'_1}{kT}\frac{dV_1}{d\ln t_f}+1=0,\qquad -\frac{\psi'_2}{kT}\frac{dV_2}{d\ln t_f}+1=0.$$

So $V_1$ falls and $V_2$ rises. Differentiating $\ln t_{em}=\ln t_f+\ln(V_1-V_2)-\ln\Delta V$,

$$\beta\equiv\frac{d\ln t_{em}}{d\ln t_f}\simeq1-\frac{kT}{V_1-V_2}\left(\frac1{\psi'_1}+\frac1{\psi'_2}\right).$$

A fixed window would give $\beta=1$; this is approached when $V_1-V_2$ is much larger than $kT/\psi'$.

### (c) From the derivative to the density

Let $E_1$ be the energy at which $e_nt_{em}=1$, so $E_C-E_1=kT\ln(c_nN_Ct_{em})$. With $u=(E-E_1)/kT$ we have $e_nt_{em}=e^u$ and $H=\exp(-e^u)$. At fixed $E$, $u$ changes by $\beta$ per unit of $\ln t_f$, hence

$$\frac{\partial H}{\partial\ln t_f}=-\beta w(u),\qquad w(u)=e^{u-e^u}.$$

Deeper traps emit too little for $H$ to depend on $t_f$. Using $dE=kT\,du$ and extending the limits, since $w$ is negligible at the band edges,

$$\frac{\partial I}{\partial\ln t_f}=-qAfkT\beta\int_{-\infty}^{\infty}D(E_1+kTu)w(u)\,du.$$

The substitution $x=e^u$ turns $w\,du$ into $e^{-x}dx$. The area is therefore one, and $u=\ln x$ again has mean $-\gamma$ and variance $\pi^2/6$. We expand $D$ about the mean energy, so that the first-order term vanishes:

$$E_C-E^*=kT[\ln(c_nN_Ct_{em})+\gamma],$$

$$-\frac{1}{qAfkT\beta}\frac{\partial I}{\partial\ln t_f}=D(E^*)+\frac{\pi^2}{12}(kT)^2D''(E^*)+\cdots .$$

To leading order the left side is the required density. A peak is lowered, because $D''<0$ there.

The expansion fails for a sharp level, $D=N_t\delta(E-E_t)$. The integral then gives an apparent density $N_tw(u_t)/kT$, with $u_t=(E_t-E_1)/kT$. Its largest value is $N_t/(e\,kT)$, at $u_t=0$, where the assigned energy is $E^*=E_t-\gamma kT$. The level appears as a band of standard deviation $\pi kT/\sqrt6=33$ meV, with its maximum 15 meV too deep.

### (d) Ramps varied together

On the rise, traps near the valence band emit holes between the end of hole capture and the start of electron capture. For $t_r=t_f$ this is the falling ramp run backwards, so the window integral has the same value. Hence $P=1-e^{-e_pt_{em}}$ near the lower edge, and $-P$ contributes a second term of the same form:

$$\frac{dI}{d\ln t_f}\simeq-qAfkT\beta\,[D(E^*)+D(E_h^*)],$$

$$E_h^*-E_V=kT[\ln(c_pN_Vt_{em})+\gamma].$$

One derivative then cannot separate the two densities.

### (e) Synthetic currents and recovery

**Electrostatics.** Let $\phi$ be the potential in the silicon. Its charge density is $\rho=q[N_A(e^{-\phi/kT}-1)-(n_i^2/N_A)(e^{\phi/kT}-1)]$. With field $\mathcal E=-d\phi/dx$, Poisson's equation gives $\mathcal E\,d\mathcal E=-\rho\,d\phi/\epsilon_s$. Integration from the bulk to the surface, with $y=\psi/kT$, yields

$$\mathcal E^2=\frac{2qN_AkT}{\epsilon_s}\left[e^{-y}+y-1+\frac{n_i^2}{N_A^2}(e^y-y-1)\right].$$

The gate voltage is $V=\psi+\epsilon_s\mathcal E/C_{ox}$, with $\mathcal E$ taking the sign of $\psi$ and $C_{ox}=1.515\ \mu$F/cm².

**Data.** The input density is a base of $10^{11}$ plus a Gaussian of height $2\times10^{11}$ cm⁻² eV⁻¹, centred 0.30 eV below $E_C$, with standard deviation $s=0.08$ eV. The complete rate equation was integrated over the cycle at 281 energies. Each ramp was divided into 1500 steps of constant voltage, within which the linear equation has an exponential solution. Twenty-one fall times, $t_f=0.05\,e^{0.3j}\ \mu$s with $j=0,\ldots,20$, gave the currents. These do not use $t_{em}$, $\beta$ or $w$.

**One point.** At $t_f=1.004\ \mu$s, numerical solution of the end conditions gives $V_1=0.852$ V and $V_2=0.114$ V, with slopes 0.931 and 0.808. Then

$$t_{em}\simeq1.004\times\frac{0.738}{2.2}=0.337\ \mu\mathrm{s},$$

$$\beta\simeq1-\frac{0.02585}{0.738}\left(\frac1{0.931}+\frac1{0.808}\right)=0.919.$$

The full window integral gives 0.338 μs and 0.920. For a flat density, the derivative of the rate-equation current gives 0.9195 of the value expected with $\beta=1$, which confirms the scale factor.

The spread of the window is small here: $\theta/t_{em}$ is 0.038 at one end and 0.043 at the other. Expanding the average in $H$ at $e_nt_{em}=1$ gives a relative correction $\frac12(\pi^2/6)(0.038^2+0.043^2)\simeq0.3\%$.

The currents at the neighbouring fall times are 112.384 and 105.882 pA. With $h=0.3$,

$$\frac{\partial I}{\partial\ln t_f}\simeq\frac{105.882-112.384}{0.6}=-10.84\ \mathrm{pA}.$$

Since $qAf=1.602\times10^{-21}$ A cm²,

$$D_{raw}=\frac{10.84\times10^{-12}}{1.602\times10^{-21}\times0.02585\times0.920}=2.84\times10^{11}\ \mathrm{cm^{-2}eV^{-1}}.$$

Its depth is $0.02585[\ln(2.8\times10^{11}\times0.338\times10^{-6})+0.577]=0.311$ eV. The input there is $2.98\times10^{11}$, so the raw result is 4.6% low.

**Blur.** The central difference equals $I'+(h^2/6)I'''$ to leading order, primes on $I$ denoting derivatives with respect to $\ln t_f$. Because $dE^*/d\ln t_f=-\beta kT$, and $\beta$ varies slowly, $I'''\simeq-qAfkT\beta\,\beta^2(kT)^2D''$. The finite step thus adds $(\beta^2h^2/6)(kT)^2D''$ to the recovered density. Here its coefficient is 0.013, against $\pi^2/12=0.822$ for thermal blur. With $D''=-3.0\times10^{13}$ cm⁻² eV⁻³, the two terms predict a raw density of $2.81\times10^{11}$; the remaining 1% lies beyond this leading estimate.

Eliminating $D''$ between $I'$ and $I'''$ gives

$$D(E^*)\simeq-\frac{I'-\pi^2I'''/(12\beta^2)}{qAfkT\beta}.$$

For this formula, a fifth-degree polynomial in $\ln t_f$ was fitted to all 21 currents and differentiated. Densities below are in $10^{11}$ cm⁻² eV⁻¹.

| $t_f$ (μs) | $I$ (pA) | $E_C-E^*$ (eV) | Raw | Corrected | Input |
|---:|---:|---:|---:|---:|---:|
| 0.091 | 134.6 | 0.254 | 2.58 | 2.67 | 2.69 |
| 0.302 | 122.2 | 0.282 | 2.80 | 2.94 | 2.95 |
| 1.004 | 109.1 | 0.311 | 2.84 | 2.98 | 2.98 |
| 3.334 | 96.4 | 0.340 | 2.69 | 2.79 | 2.77 |
| 11.07 | 85.0 | 0.368 | 2.38 | 2.41 | 2.40 |

Over the 17 points left after dropping two at each end, the largest error relative to the input is 5.0% raw and 1.0% corrected. Across the table $\beta$ falls from 0.929 to 0.904, as the voltage window narrows.

Taking $\beta=1$, a fixed window from threshold (0.940 V) to flat band, and no $\gamma$ gives $2.62\times10^{11}$ at 0.302 eV. This is 12% below the input at $E^*$: the factor $\beta$ accounts for 8%, and blur for most of the rest. Tying the rise time to the fall time gives an apparent $3.84\times10^{11}$, 29% above the input, because the lower edge adds its $1.00\times10^{11}$.

**Noise.** Independent current errors $\sigma$ give a central difference an error $\sqrt2\sigma/(2h)$, hence

$$\sigma_D=\frac{\sigma}{\sqrt2\,h\,qAfkT\beta}.$$

For $\sigma=0.109$ pA, 0.1% of the middle current, this is $6.75\times10^9$ cm⁻² eV⁻¹, or 2.4% of the raw density.

Removing blur with a three-point second difference is much worse. The formula is $D_j-a(D_{j+1}-2D_j+D_{j-1})$, where $a=[\pi^2/(12\beta^2)+h^2/6]/h^2\simeq11$. In terms of currents it contains $(1+2a)(I_{j+1}-I_{j-1})-a(I_{j+2}-I_{j-2})$, so noise grows by $\sqrt{(1+2a)^2+a^2}\simeq25$. Four thousand random data sets gave $1.7\times10^{11}$ for this method but $5.1\times10^9$ for the polynomial at the middle point. Away from the middle the polynomial noise is larger, $1.5\times10^{10}$ and $1.7\times10^{10}$ at the first and last rows of the table. The degree matters too. Degrees three and four leave errors of 4.5% and 3.5%, while degree seven gives 1.1% and raises the middle-point noise to $1.3\times10^{10}$. The polynomial succeeds because this density is smooth over the scanned range; it would not resolve a sharp level.

**The real device.** The parameters are rough values for a test transistor 1 μm long and 100 μm wide, not a measured device. The length matters because the carriers are assumed to follow the gate instantly. Below threshold, electrons leave a channel of length $L$ by diffusion in a time $L^2/(\pi^2\mu kT)$. For $\mu=300$ cm²/Vs and $L=1\ \mu$m this is 0.13 ns, against $\theta\simeq0.6$ ns at $V_1$ for the shortest fall. A 10 μm square gate of the same area needs 13 ns, equal to $\theta$ at $t_f=1\ \mu$s. The lingering electrons then change $\beta$ by roughly 10% or more, and the analysis above holds only for slower ramps. One uncertainty concerns the energy scale. At $V_1$ the silicon field is 0.15 MV/cm. On a (100) surface, a triangular well with mass $0.916\,m_e$ puts the lowest level of the twofold valleys about 49 meV above the band edge. The fourfold valleys, with mass $0.19\,m_e$, start at 83 meV and hold about half the electrons. Averaged thermally over all levels, the shift is about 28 meV. This shift shrinks as the field weakens during the emission window. The field pushes electrons towards the interface, so it does not help them escape from a trap there into the silicon. Confinement, which the model omits, thus raises the energy needed for emission by more than $kT$ at $V_1$, and the absolute depth is uncertain by tens of meV. Doubling both capture coefficients shifts it by 16 meV.

A capture coefficient that varies with energy also changes the density scale. Then $d\ln e_n/dE=1/kT+d\ln c_n/dE$, and, apart from changes in the window, the recovered density is $D/(1+kT\,d\ln c_n/dE)$. A tenfold change over 0.2 eV would make it about 23% low or 42% high, depending on sign.

Three other effects are small for these settings. Changing the trap charge by the whole pumped amount shifts the gate voltage by 7 mV, 1% of the window. Barrier-penetration estimates of gate tunnelling at $V_H$ range from about $10^{-8}$ to $10^{-5}$ A/cm² for tunnelling masses (SiO2, HfO2) from $(0.5,0.17)\,m_e$ to $(0.4,0.11)\,m_e$, against a pumped $10^{-4}$ A/cm². The part that flows during the fixed high time does not depend on $t_f$ and drops out of the derivative. The part that flows during the fall stays in, but for these masses it is below 0.5% of the derivative at $t_f=11\ \mu$s. Masses as light as $(0.3,0.1)\,m_e$ would raise the leakage to about $10^{-4}$ A/cm² and this share to several per cent. The model gives an electron density of $3.2N_C$ at $V_H$ and a hole density of $2.0N_V$ at $V_L$, so Boltzmann statistics fail on both plateaus. The scanned traps are already full on the first and empty on the second, and at $V_1$, where the emission window opens, the electron density is only $1.6\times10^{-4}N_C$. The contribution of oxide traps is not estimated here. During the high time, tunnelling can reach those roughly 1.3 to 1.6 nm deep, depending on the tunnelling mass and barrier, which is about the full thickness of the SiO2. Such traps would add slower contributions that this interface model cannot distinguish.

Numerical values quoted here were computed with a short program.
